# Optical rotation in achiral crystals: which classes, and along which directions: a program that tests the result

```python
"""Optical activity without chirality.

Result under test: natural optical activity along a unit vector s is set by
beta(s) = s.beta.s, where the inverse relative permittivity is
    eta_ij(k) = eta_ij + i e_ijm beta_ml k_l   (fields ~ exp(i(k.r - w t))).
Fifteen crystal classes allow beta(s) != 0; four of them (m, mm2, -4, -42m)
are achiral, and there trace(beta) = 0, so both signs of rotation occur.
Without linear birefringence the rotation per length is
    rho = n^4 beta(s) k0^2 / 2,
positive = clockwise for an observer facing the beam. With birefringence
that outweighs the activity, light whose D starts along a principal direction
of the transverse section only oscillates in azimuth; other inputs can swing
far more or wind steadily.

Model crystal: pairs of coupled linear oscillators with directions u and
positions r, plus a local background. Lengths are in angstrom.
"""
from collections import Counter
import numpy as np

LEVI = np.zeros((3, 3, 3))
for i, j, m in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    LEVI[i, j, m], LEVI[j, i, m] = 1.0, -1.0

# ---------------------------------------------------------------- symmetry
def rot_z(order):
    a = 2 * np.pi / order
    return np.array([[np.cos(a), -np.sin(a), 0],
                     [np.sin(a), np.cos(a), 0], [0, 0, 1.0]])

INV = -np.eye(3)
Z2, Z3, Z4, Z6 = (rot_z(q) for q in (2, 3, 4, 6))
X2 = np.diag([1.0, -1.0, -1.0])
MX = -X2
D3 = np.array([[0, 0, 1.0], [1, 0, 0], [0, 1, 0]])
CLASSES = {
    "1": [], "-1": [INV], "2": [Z2], "m": [-Z2], "2/m": [Z2, INV],
    "222": [Z2, X2], "mm2": [Z2, MX], "mmm": [Z2, X2, INV],
    "4": [Z4], "-4": [-Z4], "4/m": [Z4, INV], "422": [Z4, X2],
    "4mm": [Z4, MX], "-42m": [-Z4, X2], "4/mmm": [Z4, X2, INV],
    "3": [Z3], "-3": [Z3, INV], "32": [Z3, X2], "3m": [Z3, MX],
    "-3m": [Z3, X2, INV], "6": [Z6], "-6": [-Z6], "6/m": [Z6, INV],
    "622": [Z6, X2], "6mm": [Z6, MX], "-6m2": [-Z6, MX],
    "6/mmm": [Z6, X2, INV], "23": [D3, Z2], "m-3": [D3, Z2, INV],
    "432": [D3, Z4], "-43m": [D3, -Z4], "m-3m": [D3, Z4, INV]}

def generate_group(generators):
    def key(op):
        return tuple(np.rint(1000 * op).astype(int).ravel())
    found = {key(np.eye(3)): np.eye(3)}
    queue = [np.eye(3)]
    while queue:
        op = queue.pop()
        for g in generators:
            new = g @ op
            if key(new) not in found:
                found[key(new)] = new
                queue.append(new)
    return np.array(list(found.values()))

# Nine independent polar tensors T_ijl = e_ijm beta_ml, one per beta_ml.
basis_beta = np.eye(9).reshape(9, 3, 3)
basis_polar = np.einsum("ijm,nml->nijl", LEVI, basis_beta)
swap = np.eye(9).reshape(3, 3, 9).transpose(1, 0, 2).reshape(9, 9)
symmetrizer = (np.eye(9) + swap) / 2
projectors, sym_dim, anti_dim, chiral, prints = {}, {}, {}, set(), set()
for name, generators in CLASSES.items():
    ops = generate_group(generators)
    dets = np.linalg.det(ops)
    prints.add(frozenset(Counter(
        (int(round(d)), int(round(np.trace(op))))
        for d, op in zip(dets, ops)).items()))
    # Group average of the polar rank-3 tensor, then its dual.
    averaged = np.einsum("gia,gjb,glc,nabc->nijl", ops, ops, ops,
                         basis_polar, optimize=True) / len(ops)
    proj = (0.5 * np.einsum("ijm,nijl->nml", LEVI, averaged)).reshape(9, 9).T
    axial = sum(d * np.kron(op, op) for d, op in zip(dets, ops)) / len(ops)
    assert np.allclose(proj, axial, atol=1e-12)   # axial transformation law
    projectors[name] = proj
    sym_dim[name] = int(round(np.trace(proj @ symmetrizer)))
    anti_dim[name] = int(round(np.trace(proj))) - sym_dim[name]
    if np.all(dets > 0):
        chiral.add(name)
    else:
        assert np.allclose(np.eye(3).ravel() @ proj, 0, atol=1e-12)
assert len(CLASSES) == 32 and len(prints) == 32   # all classes differ
active = [c for c in CLASSES if sym_dim[c] > 0]
achiral_active = [c for c in active if c not in chiral]
only_anti = [c for c in CLASSES if sym_dim[c] == 0 and anti_dim[c] > 0]
assert len(active) == 15 and len(chiral) == 11 and chiral <= set(active)
assert set(achiral_active) == {"m", "mm2", "-4", "-42m"}
assert set(only_anti) == {"3m", "4mm", "6mm"}
rng = np.random.default_rng(4)
for name in ("-4", "-42m"):
    sample = (projectors[name] @ rng.normal(size=9)).reshape(3, 3)
    assert abs(sample[2, 2]) < 1e-12 and np.abs(sample).max() > 1e-3
sample = (projectors["m"] @ rng.normal(size=9)).reshape(3, 3)
for s in (np.array([0.6, 0.8, 0]), np.array([0, 0, 1.0])):
    assert abs(s @ sample @ s) < 1e-12            # in and normal to mirror
s_up, s_down = np.array([0.6, 0, 0.8]), np.array([0.6, 0, -0.8])
assert abs(s_up @ sample @ s_up) > 1e-3
assert np.isclose(s_up @ sample @ s_up, -(s_down @ sample @ s_down))

# ------------------------------------------------------------ model crystal
WAVELENGTH = 6000.0      # vacuum wavelength, angstrom
K0 = 2 * np.pi / WAVELENGTH
ALPHA = 1.5              # oscillator polarizability volume, angstrom^3
DIST = 2.0               # separation of the two oscillators, angstrom
VOLUME = 60.0            # crystal volume per pair, angstrom^3
BACKGROUND = 2.2         # local isotropic relative permittivity
HALF_ANGLE = 50.0        # angle of each oscillator from z, degrees
NARROW_ANGLE = 30.0
TO_DEG_MM = np.degrees(1.0) * 1e7
POS = np.array([[DIST / 2, 0, 0], [-DIST / 2, 0, 0]])

def v_unit(half_angle):
    p, t = np.sin(np.radians(half_angle)), np.cos(np.radians(half_angle))
    return np.array([[p, 0, t], [-p, 0, t]]), POS

def permittivity(crystal, k):
    """Full phase-dependent response; no expansion in k."""
    units, background = crystal
    total = np.zeros((3, 3), complex)
    for u, r in units:
        sep = r[0] - r[1]
        dist = np.linalg.norm(sep)
        h = sep / dist
        v = (u[0] @ u[1] - 3 * (u[0] @ h) * (u[1] @ h)) / dist**3
        a = np.array([[1 / ALPHA, v], [v, 1 / ALPHA]])
        drive = np.exp(1j * (r @ k))[:, None] * u
        total += drive.conj().T @ np.linalg.inv(a) @ drive
    return background + 4 * np.pi / VOLUME * total / len(units)

def numerical_beta(crystal, step=1e-4):
    beta = np.zeros((3, 3))
    for l in range(3):
        dk = step * np.eye(3)[l]
        slope = (np.linalg.inv(permittivity(crystal, dk))
                 - np.linalg.inv(permittivity(crystal, -dk))) / (2 * step)
        beta[:, l] = 0.5 * np.einsum("ijm,ij->m", LEVI, slope.imag)
    return beta

def wave_modes(crystal, s):
    """Self-consistent refractive indices and transverse D vectors."""
    e1 = np.array([0, 0, 1.0]) - s[2] * s
    e1 /= np.linalg.norm(e1)
    frame = np.column_stack([e1, np.cross(s, e1)])
    indices, vectors = [], []
    for branch in (0, 1):
        n = 1.5
        for _ in range(10):
            eta = np.linalg.inv(permittivity(crystal, n * K0 * s))
            w, vec = np.linalg.eigh(frame.T @ eta @ frame)
            n = w[branch] ** -0.5
        indices.append(n)
        vectors.append(vec[:, branch])
    return np.array(indices), np.array(vectors).T

def azimuths(crystal, s, lengths, start_deg=0.0):
    n, vec = wave_modes(crystal, s)
    a = np.radians(start_deg)
    amp = np.linalg.solve(vec, np.array([np.cos(a), np.sin(a)]))
    phases = np.exp(1j * K0 * np.outer(n - n.mean(), lengths))
    d1, d2 = vec @ (amp[:, None] * phases)
    angle = 0.5 * np.degrees(np.arctan2(2 * (d1.conj() * d2).real,
                                        abs(d1)**2 - abs(d2)**2))
    return (angle - start_deg + 90) % 180 - 90

def measured_rotation(crystal, s, start_deg=0.0):
    """Clockwise rotation in deg/mm from a 0.1 mm path."""
    return -azimuths(crystal, s, np.array([1e6]), start_deg)[0] / 0.1

def largest_azimuth(crystal, s):
    n, _ = wave_modes(crystal, s)
    beat = WAVELENGTH / abs(n[0] - n[1])
    values = azimuths(crystal, s, np.linspace(0, beat, 4001))
    return np.abs(values).max(), beat

def optic_axes(eps):
    low, mid, high = np.argsort(eps)
    eta = 1 / eps
    sin2 = (eta[low] - eta[mid]) / (eta[low] - eta[high])
    axes = np.zeros((2, 3))
    axes[:, high] = np.sqrt(1 - sin2)
    axes[:, low] = [np.sqrt(sin2), -np.sqrt(sin2)]
    return axes, np.degrees(np.arcsin(np.sqrt(sin2)))

# mm2 crystal: closed formulas for permittivity and activity.
mm2 = ([v_unit(HALF_ANGLE)], BACKGROUND * np.eye(3))
p, t = np.sin(np.radians(HALF_ANGLE)), np.cos(np.radians(HALF_ANGLE))
coupling = (1 + p**2) / DIST**3
density = 4 * np.pi / VOLUME
eps = BACKGROUND + density * np.array(
    [2 * p**2 / (1 / ALPHA - coupling), 0, 2 * t**2 / (1 / ALPHA + coupling)])
assert np.allclose(permittivity(mm2, np.zeros(3)), np.diag(eps), atol=1e-12)
c_off = -coupling / (1 / ALPHA**2 - coupling**2)
gamma_yx = 2 * density * c_off * p * t * DIST
beta_yx = -gamma_yx / (eps[0] * eps[2])
beta_formula = np.zeros((3, 3))
beta_formula[1, 0] = beta_yx
beta_mm2 = numerical_beta(mm2)
assert np.allclose(beta_mm2, beta_formula, atol=1e-6 * abs(beta_yx))
k_test = np.array([0.3, 0.2, 0.4])
for mirror in (np.diag([-1.0, 1, 1]), np.diag([1.0, -1, 1])):
    assert np.allclose(mirror @ permittivity(mm2, k_test) @ mirror,
                       permittivity(mm2, mirror @ k_test))

axes, axis_angle = optic_axes(eps)
beta_axis = [s @ beta_formula @ s for s in axes]
rho_formula = [eps[2]**2 * b * K0**2 / 2 * TO_DEG_MM for b in beta_axis]
rho_measured = [measured_rotation(mm2, s) for s in axes]
assert np.allclose(rho_measured, rho_formula, rtol=2e-3)
assert rho_measured[0] * rho_measured[1] < 0
assert np.isclose(measured_rotation(mm2, -axes[0]), rho_formula[0], rtol=2e-3)
assert np.isclose(measured_rotation(mm2, axes[0], 30.0), rho_formula[0],
                  rtol=2e-3)

# Ten degrees away from an optic axis the azimuth merely oscillates if D
# starts along z; a start at 45 degrees to z winds steadily instead.
def azimuth_bound(s, beta, eps_diag):
    in_plane = s[1]**2 / eps_diag[0] + s[0]**2 / eps_diag[1]
    split = abs(1 / eps_diag[2] - in_plane)
    b = abs(s @ beta @ s) * K0 * np.sqrt(eps_diag[2])
    return 0.5 * np.degrees(np.arcsin(2 * b / split)), split, b

off = np.radians(axis_angle + 10)
s_off = np.array([np.cos(off), np.sin(off), 0])
bound_off, split_off, b_off = azimuth_bound(s_off, beta_formula, eps)
max_off, beat_off = largest_azimuth(mm2, s_off)
assert np.isclose(max_off, bound_off, rtol=1e-2)  # index differs per mode

# Narrow V: optic axes in a mirror plane, no rotation there.
narrow = ([v_unit(NARROW_ANGLE)], BACKGROUND * np.eye(3))
eps_narrow = np.diag(permittivity(narrow, np.zeros(3))).real
axes_narrow, _ = optic_axes(eps_narrow)
rho_narrow = measured_rotation(narrow, axes_narrow[0])
beta_narrow = numerical_beta(narrow)
assert np.argsort(eps_narrow)[1] == 0 and abs(rho_narrow) < 1e-6
assert abs(beta_narrow[1, 0]) > 1e-3              # activity itself is present

# -42m crystal: V units and their fourfold-rotoinversion images.
u_v, r_v = v_unit(HALF_ANGLE)
image = (u_v @ (-Z4).T, r_v @ (-Z4).T)
pair = [(u_v, r_v), image]
tetragonal = (pair, BACKGROUND * np.eye(3))
eps_tet = np.diag(permittivity(tetragonal, np.zeros(3))).real
beta_tet = numerical_beta(tetragonal)
assert np.isclose(eps_tet[0], eps_tet[1])
assert abs(np.trace(beta_tet)) < 1e-9 and abs(beta_tet[2, 2]) < 1e-9
diag_plus = np.array([1.0, 1, 0]) / np.sqrt(2)
diag_minus = np.array([1.0, -1, 0]) / np.sqrt(2)
bound_tet, _, _ = azimuth_bound(diag_plus, beta_tet, eps_tet)
max_tet, _ = largest_azimuth(tetragonal, diag_plus)
assert np.isclose(max_tet, bound_tet, rtol=1e-2)
EPS_ISO = 2.5            # common permittivity at the isotropic point
chi = permittivity((pair, np.zeros((3, 3))), np.zeros(3)).real
isotropic = (pair, EPS_ISO * np.eye(3) - chi)
rho_iso_formula = -gamma_yx * K0**2 / 4 * TO_DEG_MM
rho_iso = [measured_rotation(isotropic, s) for s in (diag_plus, diag_minus)]
assert np.allclose(rho_iso, [rho_iso_formula, -rho_iso_formula], rtol=2e-3)

# Directional averages: achiral V against a twisted, chiral pair.
def direction_average(beta):
    nodes, weights = np.polynomial.legendre.leggauss(6)
    total = 0.0
    for z, w in zip(nodes, weights):
        for phi in 2 * np.pi * np.arange(8) / 8:
            q = np.sqrt(1 - z * z)
            s = np.array([q * np.cos(phi), q * np.sin(phi), z])
            total += w / 16 * (s @ beta @ s)
    return total

twisted = ([(np.array([[0, p, t], [0, p, -t]]), POS)], BACKGROUND * np.eye(3))
beta_twisted = numerical_beta(twisted)
avg_v, avg_twisted = (direction_average(b) for b in (beta_mm2, beta_twisted))
assert abs(avg_v) < 1e-9 and abs(avg_twisted) > 1e-3
assert np.isclose(avg_twisted, np.trace(beta_twisted) / 3)

# ------------------------------------------------------------------ output
print("Classes allowing beta(s) != 0:", len(active))
print("  chiral:", " ".join(c for c in active if c in chiral))
print("  achiral:", " ".join(achiral_active))
print("Only antisymmetric beta:", " ".join(only_anti))
for c in achiral_active:
    print(f"  free symmetric components, {c}: {sym_dim[c]}")
print(f"Vacuum wavelength: {WAVELENGTH / 10:.0f} nm")
print(f"k0: {K0:.6e} 1/angstrom")
print(f"Polarizability volume: {ALPHA} angstrom^3")
print(f"Oscillator separation: {DIST} angstrom")
print(f"Volume per pair: {VOLUME} angstrom^3")
print(f"Background permittivity: {BACKGROUND}")
print(f"V half-angle from z: {HALF_ANGLE} deg")
print(f"Dipole coupling: {coupling:.5f} 1/angstrom^3")
print(f"Inverse-matrix element c: {c_off:.5f} angstrom^3")
print("mm2 permittivities x,y,z:", " ".join(f"{e:.5f}" for e in eps))
print("mm2 indices x,y,z:", " ".join(f"{e**0.5:.5f}" for e in eps))
print(f"Optic axes from x, in xy plane: +/-{axis_angle:.3f} deg")
print(f"gamma_yx: {gamma_yx:.6f} angstrom")
print(f"beta_yx: {beta_yx:.6f} angstrom")
for label, b, f, r in zip("+-", beta_axis, rho_formula, rho_measured):
    print(f"Axis {label}: beta(s) = {b:.6f} angstrom")
    print(f"  rotation, formula: {f:.3f} deg/mm")
    print(f"  rotation, propagation: {r:.3f} deg/mm")
print(f"rho on + axis: {np.radians(rho_formula[0]) * 1000:.2f} rad/m")
print(f"10 deg off axis: |eta1-eta2| = {split_off:.6f}")
print(f"  |b| = {b_off:.4e}")
print(f"  beat length: {beat_off / 1e4:.2f} micrometre")
print(f"  largest azimuth, D starting along z, formula: {bound_off:.5f} deg")
print(f"  largest azimuth, D starting along z, propagation: {max_off:.5f} deg")
print(f"Narrow V half-angle: {NARROW_ANGLE} deg")
print("  permittivities x,y,z:", " ".join(f"{e:.5f}" for e in eps_narrow))
print(f"  beta_yx: {beta_narrow[1, 0]:.6f} angstrom")
print(f"  optic-axis rotation: {abs(rho_narrow):.3f} deg/mm")
print("-42m permittivities x,y,z:", " ".join(f"{e:.5f}" for e in eps_tet))
print(f"  beta_xy: {beta_tet[0, 1]:.6f} angstrom")
print(f"  beta_yx: {beta_tet[1, 0]:.6f} angstrom")
print(f"  [110] largest azimuth, D starting along z, formula: {bound_tet:.5f} deg")
print(f"  [110] largest azimuth, D starting along z, propagation: {max_tet:.5f} deg")
print(f"-42m isotropic point, permittivity: {EPS_ISO}")
print(f"  [110] rotation, formula: {rho_iso_formula:.3f} deg/mm")
print(f"  [110] rotation, propagation: {rho_iso[0]:.3f} deg/mm")
print(f"  [1-10] rotation, propagation: {rho_iso[1]:.3f} deg/mm")
print(f"Average beta(s), V pair: {abs(avg_v):.6f} angstrom")
print(f"Average beta(s), twisted pair: {avg_twisted:.6f} angstrom")
print("all good")
```

Running it gives:

```
Classes allowing beta(s) != 0: 15
  chiral: 1 2 222 4 422 3 32 6 622 23 432
  achiral: m mm2 -4 -42m
Only antisymmetric beta: 4mm 3m 6mm
  free symmetric components, m: 2
  free symmetric components, mm2: 1
  free symmetric components, -4: 2
  free symmetric components, -42m: 1
Vacuum wavelength: 600 nm
k0: 1.047198e-03 1/angstrom
Polarizability volume: 1.5 angstrom^3
Oscillator separation: 2.0 angstrom
Volume per pair: 60.0 angstrom^3
Background permittivity: 2.2
V half-angle from z: 50.0 deg
Dipole coupling: 0.19835 1/angstrom^3
Inverse-matrix element c: -0.48964 angstrom^3
mm2 permittivities x,y,z: 2.72488 2.20000 2.40008
mm2 indices x,y,z: 1.65072 1.48324 1.54922
Optic axes from x, in xy plane: +/-41.136 deg
gamma_yx: -0.201984 angstrom
beta_yx: 0.030885 angstrom
Axis +: beta(s) = 0.015302 angstrom
  rotation, formula: 27.692 deg/mm
  rotation, propagation: 27.692 deg/mm
Axis -: beta(s) = -0.015302 angstrom
  rotation, formula: -27.692 deg/mm
  rotation, propagation: -27.692 deg/mm
rho on + axis: 483.31 rad/m
10 deg off axis: |eta1-eta2| = 0.015192
  |b| = 2.4480e-05
  beat length: 20.66 micrometre
  largest azimuth, D starting along z, formula: 0.09233 deg
  largest azimuth, D starting along z, propagation: 0.09233 deg
Narrow V half-angle: 30.0 deg
  permittivities x,y,z: 2.40517 2.20000 2.58176
  beta_yx: 0.021732 angstrom
  optic-axis rotation: 0.000 deg/mm
-42m permittivities x,y,z: 2.46244 2.46244 2.40008
  beta_xy: 0.017088 angstrom
  beta_yx: 0.017088 angstrom
  [110] largest azimuth, D starting along z, formula: 0.15053 deg
  [110] largest azimuth, D starting along z, propagation: 0.15053 deg
-42m isotropic point, permittivity: 2.5
  [110] rotation, formula: 31.728 deg/mm
  [110] rotation, propagation: 31.727 deg/mm
  [1-10] rotation, propagation: -31.727 deg/mm
Average beta(s), V pair: 0.000000 angstrom
Average beta(s), twisted pair: 0.001065 angstrom
all good
```
